# One Quartet and Two Doublets from Three Open Shells: Lithium 1s2s2p: a program that tests the result

```python
"""Three singly occupied orthonormal orbitals 1, 2, 3.
Result under test, inside this one configuration:
    E(quartet)  = Q - (K12 + K13 + K23)
    E(doublets) = Q -/+ R
    R^2 = [(K12-K13)^2 + (K13-K23)^2 + (K12-K23)^2] / 2
Q = sum of one-electron energies h_ii and Coulomb integrals J_ij = (ii|jj).
K_ij = (ij|ij) are exchange integrals. Algebra is in atomic units.
Example: Li 1s2s2p with orbitals of the quartet Hartree-Fock state.
"""
from itertools import permutations, product
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.linalg import eigh
from scipy.special import gamma
from pyscf import gto, scf

EV = physical_constants["Hartree energy in eV"][0]
ANGSTROM = physical_constants["Bohr radius"][0] * 1e10
PERMS = [(p, round(np.linalg.det(np.eye(3)[list(p)])))
         for p in permutations(range(3))]


def hamiltonian(dets, h, g):
    """Matrix from the antisymmetrised products, by explicit permutations.
    A determinant is three (orbital, spin) pairs; spin 0 is up, 1 is down."""
    H = np.zeros((len(dets), len(dets)))
    for row, bra in enumerate(dets):
        for col, ket in enumerate(dets):
            for perm, sign in PERMS:
                k = [ket[p] for p in perm]
                if any(bra[i][1] != k[i][1] for i in range(3)):
                    continue
                same = [bra[i] == k[i] for i in range(3)]
                for i in range(3):
                    j, l = [n for n in range(3) if n != i]
                    if same[j] and same[l]:
                        H[row, col] += sign * h[bra[i][0], k[i][0]]
                    if same[i]:
                        H[row, col] += sign * g[bra[j][0], k[j][0],
                                                bra[l][0], k[l][0]]
    return H


def parameters(h, g):
    """Q and (K12, K13, K23) from orbital integrals."""
    pairs = [(0, 1), (0, 2), (1, 2)]
    q = sum(h[i, i] for i in range(3)) + sum(g[i, i, j, j] for i, j in pairs)
    return q, np.array([g[i, j, i, j] for i, j in pairs])


def formula(q, K):
    """Quartet, lower doublet, upper doublet, and R."""
    a, b, c = K
    root = np.sqrt(((a - b)**2 + (b - c)**2 + (a - c)**2) / 2)
    return np.array([q - K.sum(), q - root, q + root]), root


# Spin operators of three spins one half, from Pauli matrices.
pauli = [np.array([[0, 1], [1, 0]], complex), np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
spin = []
for site in range(3):
    factors = [[s / 2 if n == site else np.eye(2) for n in range(3)]
               for s in pauli]
    spin.append([np.kron(np.kron(f[0], f[1]), f[2]) for f in factors])
dot = lambda i, j: sum(spin[i][x] @ spin[j][x] for x in range(3)).real
S2 = sum(dot(i, j) for i in range(3) for j in range(3))

open_dets = [tuple(zip(range(3), s)) for s in product((0, 1), repeat=3)]
one_down = [tuple((o, int(o == d)) for o in range(3)) for d in range(3)]
singlet_parent = np.array([0, -1, 1]) / np.sqrt(2)


def check_three_shells(h, g):
    """Compare determinant diagonalisation with the derived formulas."""
    q, K = parameters(h, g)
    levels, root = formula(q, K)
    H8 = hamiltonian(open_dets, h, g)
    exchange = sum(k * (np.eye(8) / 2 + 2 * dot(i, j))
                   for k, (i, j) in zip(K, [(0, 1), (0, 2), (1, 2)]))
    assert np.allclose(H8, q * np.eye(8) - exchange, atol=1e-9)
    w, V = np.linalg.eigh(H8)
    assert np.allclose(w, np.repeat(levels, [4, 2, 2]), atol=1e-9)
    s2 = np.diag(V.T @ S2 @ V)
    assert np.allclose(s2, [3.75] * 4 + [0.75] * 4, atol=1e-6)
    w3, V3 = np.linalg.eigh(hamiltonian(one_down, h, g))
    singlet_weight = (singlet_parent @ V3[:, 1])**2
    a = K[2] - (K[0] + K[1]) / 2
    assert abs(singlet_weight - (1 - a / root) / 2) < 1e-6
    return q, K, levels, root, 1 - singlet_weight, V3


rng = np.random.default_rng(7)
for trial in range(8):
    h_random = rng.normal(size=(3, 3))
    B = rng.normal(size=(6, 3, 3))
    B = B + B.transpose(0, 2, 1)
    check_three_shells(h_random + h_random.T,
                       np.einsum("pij,pkl->ijkl", B, B))

# Lithium: even-tempered Gaussians, then quartet Hartree-Fock.
N_S, N_P, SMALLEST, RATIO = 18, 11, 0.015, 2.2
basis = [[0, [SMALLEST * RATIO**k, 1.0]] for k in range(N_S)]
basis += [[1, [SMALLEST * RATIO**k, 1.0]] for k in range(N_P)]
mol = gto.M(atom="Li 0 0 0", basis={"Li": basis}, spin=3, verbose=0)
labels = mol.ao_labels()
s_index = [i for i, t in enumerate(labels) if "p" not in t]
p_index = {x: [i for i, t in enumerate(labels) if "p" + x in t]
           for x in "xyz"}
overlap = mol.intor("int1e_ovlp")
kinetic = mol.intor("int1e_kin")
core = kinetic + mol.intor("int1e_nuc")
repulsion = mol.intor("int2e")

active = s_index + p_index["z"]
S = overlap[np.ix_(active, active)]
h_ao = core[np.ix_(active, active)]
g_ao = repulsion[np.ix_(active, active, active, active)]
fock, density = h_ao, None
for iteration in range(100):
    _, cs = eigh(fock[:N_S, :N_S], S[:N_S, :N_S])
    _, cp = eigh(fock[N_S:, N_S:], S[N_S:, N_S:])
    C = np.zeros((N_S + N_P, 3))
    C[:N_S, :2], C[N_S:, 2] = cs[:, :2], cp[:, 0]
    new = C @ C.T
    density = new if density is None else (density + new) / 2
    fock = (h_ao + np.einsum("ijkl,kl->ij", g_ao, density)
            - np.einsum("ikjl,kl->ij", g_ao, density))
scf_energy = np.sum(density * (h_ao + fock)) / 2

# Orbital order: 1s, 2s, 2pz, 2px, 2py.
C5 = np.zeros((len(labels), 5))
C5[s_index, :2] = C[:N_S, :2]
for column, x in zip((2, 3, 4), "zxy"):
    C5[p_index[x], column] = C[N_S:, 2]
h5 = C5.T @ core @ C5
g5 = np.einsum("abcd,ai,bj,ck,dl->ijkl", repulsion, C5, C5, C5, C5,
               optimize=True)
h3, g3 = h5[:3, :3], g5[:3, :3, :3, :3]
Q, K, levels, R, triplet_weight, V3 = check_three_shells(h3, g3)
assert abs(levels[0] - scf_energy) < 1e-7
fock_12 = h3[0, 1] + g3[0, 1, 2, 2] - g3[0, 2, 1, 2]
assert abs(fock_12) < 1e-7
T = np.trace(C5[:, :3].T @ kinetic @ C5[:, :3])
virial = -(levels[0] - T) / T
assert abs(virial - 2) < 1e-4

# All 24 determinants of 1s2s2p: spatial and spin degeneracy together.
all_dets = [tuple(zip((0, 1, p), s)) for p in (2, 3, 4)
            for s in product((0, 1), repeat=3)]
w24 = np.linalg.eigvalsh(hamiltonian(all_dets, h5, g5))
assert np.allclose(w24, np.repeat(levels, [12, 6, 6]), atol=1e-7)

# Exchange integrals and radii by radial quadrature on a logarithmic grid.
x = np.linspace(-12, np.log(60), 8001)
r = np.exp(x)


def radial(coefficients, l):
    exponents = [mol.bas_exp(i)[0] for i in range(mol.nbas)
                 if mol.bas_angular(i) == l]
    return sum(c * np.sqrt(2 * (2 * a)**(l + 1.5) / gamma(l + 1.5))
               * r**l * np.exp(-a * r**2)
               for c, a in zip(coefficients, exponents))


def slater_G(k, f1, f2):
    rho = f1 * f2 * r**3
    inner = cumulative_trapezoid(rho * r**k, x, initial=0)
    return 2 * trapezoid(rho * inner / r**(k + 1), x)


orbitals = [radial(C[:N_S, 0], 0), radial(C[:N_S, 1], 0),
            radial(C[N_S:, 2], 1)]
G = np.array([slater_G(0, orbitals[0], orbitals[1]),
              slater_G(1, orbitals[0], orbitals[2]),
              slater_G(1, orbitals[1], orbitals[2])])
# Tolerance covers the second-order error of the cumulative trapezoid rule.
assert np.allclose(K, G / np.array([1, 3, 3]), atol=2e-6, rtol=0)
radii = [trapezoid(f**2 * r**4, x) * ANGSTROM for f in orbitals]

# Mixing with 1s^2 2p and 2s^2 2p in the same three orbitals.
mixed_dets = one_down + [((0, 0), (0, 1), (2, 0)), ((1, 0), (1, 1), (2, 0))]
H5 = hamiltonian(mixed_dets, h3, g3)


def open_states(H):
    """Three states with most weight on the singly occupied determinants."""
    w, V = np.linalg.eigh(H)
    weight = np.sum(V[:3]**2, axis=0)
    chosen = np.sort(np.argsort(weight)[-3:])
    return w[chosen], weight[chosen]


mixed, mixed_weight = open_states(H5)
mixed_low, _ = open_states(H5[:4, :4])
assert mixed_weight.min() > 0.5
assert abs(mixed[0] - levels[0]) < 1e-7
coupling = np.abs(V3.T @ H5[:3, 3:])
assert coupling[0].max() < 1e-7

# A small 1s-2s rotation keeps the quartet but moves the model doublets.
ANGLE = 0.05
U = np.eye(3)
U[:2, :2] = [[np.cos(ANGLE), -np.sin(ANGLE)], [np.sin(ANGLE), np.cos(ANGLE)]]
h_rot = U.T @ h3 @ U
g_rot = np.einsum("abcd,ai,bj,ck,dl->ijkl", g3, U, U, U, U, optimize=True)
rotated, _ = formula(*parameters(h_rot, g_rot))
assert abs(rotated[0] - levels[0]) < 1e-8
assert np.max(np.abs(rotated[1:] - levels[1:])) > 1e-5
assert np.allclose(np.linalg.eigvalsh(H5), np.linalg.eigvalsh(
    hamiltonian(mixed_dets, h_rot, g_rot)), atol=1e-8)

ion = gto.M(atom="Li 0 0 0", basis={"Li": basis}, charge=1, verbose=0)
ion_scf = scf.RHF(ion)
ion_energy = ion_scf.kernel()
assert ion_scf.converged and levels[0] > ion_energy

print(f"Basis: {N_S} s and {N_P} p exponents per component, "
      f"ratio {RATIO}, smallest {SMALLEST} bohr^-2")
print(f"Virial ratio -V/T of the quartet: {virial:.7f}")
for name, value in zip(("1s", "2s", "2p"), radii):
    print(f"Mean radius {name}: {value:.4f} angstrom")
print(f"Q: {Q * EV:.4f} eV")
for name, value in zip(("K12 (1s,2s)", "K13 (1s,2p)", "K23 (2s,2p)"), K):
    print(f"{name}: {value * EV:.4f} eV")
for name, value in zip(("G0(1s,2s)", "G1(1s,2p)", "G1(2s,2p)"), G):
    print(f"{name} by quadrature: {value * EV:.4f} eV")
print(f"Sum of exchange integrals: {K.sum() * EV:.4f} eV")
print(f"Root R: {R * EV:.4f} eV")
a_li = K[2] - (K[0] + K[1]) / 2
b_li = np.sqrt(3) / 2 * abs(K[0] - K[1])
print(f"Parent-basis a: {a_li * EV:.4f} eV")
print(f"Parent-basis |b|: {b_li * EV:.4f} eV")
names = ("Quartet", "Lower doublet", "Upper doublet")
for name, value in zip(names, levels):
    print(f"{name} energy: {value * EV:.4f} eV")
gap = levels[1] - levels[0]
print(f"Quartet to lower doublet: {gap * EV:.4f} eV = {gap:.6f} hartree")
print(f"Doublet separation 2R: {2 * R * EV:.4f} eV = {2 * R:.6f} hartree")
print(f"Triplet-parent weight, lower doublet: {triplet_weight:.5f}")
print(f"Singlet-parent weight, lower doublet: {1 - triplet_weight:.5f}")
for i, name in enumerate(names):
    print(f"{name} coupling to 1s^2 2p: {coupling[i, 0] * EV:.4f} eV")
    print(f"{name} coupling to 2s^2 2p: {coupling[i, 1] * EV:.4f} eV")
for i in (1, 2):
    print(f"{names[i]} shift, 1s^2 2p only: "
          f"{(mixed_low[i] - levels[i]) * EV:+.4f} eV")
    print(f"{names[i]} shift, both configurations: "
          f"{(mixed[i] - levels[i]) * EV:+.4f} eV")
    print(f"{names[i]} open-shell weight after mixing: {mixed_weight[i]:.5f}")
print(f"Doublet separation after mixing: {(mixed[2] - mixed[1]) * EV:.4f} eV")
print(f"1s-2s rotation angle: {ANGLE} rad")
for i in (1, 2):
    print(f"{names[i]} change on rotation: "
          f"{(rotated[i] - levels[i]) * EV:+.4f} eV")
print(f"Li+ 1s^2 Hartree-Fock energy: {ion_energy * EV:.4f} eV")
for name, value in zip(names, levels):
    print(f"{name} above Li+ 1s^2: {(value - ion_energy) * EV:.4f} eV")
print("done: every assertion held")
```

Output:

```
Basis: 18 s and 11 p exponents per component, ratio 2.2, smallest 0.015 bohr^-2
Virial ratio -V/T of the quartet: 2.0000033
Mean radius 1s: 0.2662 angstrom
Mean radius 2s: 1.4776 angstrom
Mean radius 2p: 1.4928 angstrom
Q: -142.8250 eV
K12 (1s,2s): 0.7594 eV
K13 (1s,2p): 0.3738 eV
K23 (2s,2p): 1.8490 eV
G0(1s,2s) by quadrature: 0.7594 eV
G1(1s,2p) by quadrature: 1.1214 eV
G1(2s,2p) by quadrature: 5.5470 eV
Sum of exchange integrals: 2.9822 eV
Root R: 1.3252 eV
Parent-basis a: 1.2824 eV
Parent-basis |b|: 0.3339 eV
Quartet energy: -145.8071 eV
Lower doublet energy: -144.1501 eV
Upper doublet energy: -141.4998 eV
Quartet to lower doublet: 1.6570 eV = 0.060893 hartree
Doublet separation 2R: 2.6504 eV = 0.097400 hartree
Triplet-parent weight, lower doublet: 0.98386
Singlet-parent weight, lower doublet: 0.01614
Quartet coupling to 1s^2 2p: 0.0000 eV
Quartet coupling to 2s^2 2p: 0.0000 eV
Lower doublet coupling to 1s^2 2p: 5.5677 eV
Lower doublet coupling to 2s^2 2p: 0.3164 eV
Upper doublet coupling to 1s^2 2p: 3.6016 eV
Upper doublet coupling to 2s^2 2p: 0.3985 eV
Lower doublet shift, 1s^2 2p only: +0.5325 eV
Lower doublet shift, both configurations: +0.5314 eV
Lower doublet open-shell weight after mixing: 0.99115
Upper doublet shift, 1s^2 2p only: +0.2950 eV
Upper doublet shift, both configurations: +0.2930 eV
Upper doublet open-shell weight after mixing: 0.99347
Doublet separation after mixing: 2.4119 eV
1s-2s rotation angle: 0.05 rad
Lower doublet change on rotation: +0.6554 eV
Upper doublet change on rotation: +0.4346 eV
Li+ 1s^2 Hartree-Fock energy: -196.9127 eV
Quartet above Li+ 1s^2: 51.1055 eV
Lower doublet above Li+ 1s^2: 52.7625 eV
Upper doublet above Li+ 1s^2: 55.4129 eV
done: every assertion held
```
